# Z2 invariant without inversion from largest-gap tracking of Wannier centres: a program that tests the result

```python
# Result under test: for a time-reversal-invariant 2D insulator without
# inversion, the Z2 invariant is the parity of hybrid Wannier centres passed
# by the middle of their largest gap as k2 runs over half the zone.
# The rule can fail when a small energy gap is not resolved by the strings.
# Symbols: k1, k2 reduced wavevector components; lv staggered potential;
# LSO spin-orbit hopping; LR Rashba hopping; T hopping (all eV);
# A_LAT lattice constant (angstrom); centres x are in units of a1, modulo 1.
# Independent road: half-zone Berry flux with Kramers-gauge boundary phases.
import numpy as np
from scipy.constants import physical_constants as pc

A_LAT, T, LSO, LR = 4.0, 1.0, 0.06, 0.05
HARTREE = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
BONDS = np.array([[-np.sqrt(3) / 2, -0.5], [np.sqrt(3) / 2, -0.5], [0, 1]])
HOPS = [T * np.eye(2) + 1j * LR * (d[1] * SX - d[0] * SY) for d in BONDS]
TAU = np.array([0, 0, -1 / 3, -1 / 3])   # orbital positions along a1


def dagger(m):
    return np.conj(np.swapaxes(m, -1, -2))


def layer(k1, k2, lv):
    """Honeycomb Hamiltonian, basis A-up, A-down, B-up, B-down."""
    p1, p2 = np.broadcast_arrays(2 * np.pi * np.asarray(k1, float),
                                 2 * np.pi * np.asarray(k2, float))
    h = np.zeros(p1.shape + (4, 4), complex)
    ab = (HOPS[0] + np.exp(1j * p1)[..., None, None] * HOPS[1]
          + np.exp(1j * p2)[..., None, None] * HOPS[2])
    h[..., :2, 2:] = ab
    h[..., 2:, :2] = dagger(ab)
    so = 2 * LSO * (np.sin(p1) - np.sin(p2) - np.sin(p1 - p2))
    for i, e in enumerate((lv + so, lv - so, -lv - so, -lv + so)):
        h[..., i, i] = e
    return h


def single(lv):
    return lambda k1, k2: layer(k1, k2, lv)


def double(lv_a, lv_b, coupling):
    def ham(k1, k2):
        ha, hb = layer(k1, k2, lv_a), layer(k1, k2, lv_b)
        h = np.zeros(ha.shape[:-2] + (8, 8), complex)
        h[..., :4, :4], h[..., 4:, 4:] = ha, hb
        h[..., :4, 4:] = h[..., 4:, :4] = coupling * np.eye(4)
        return h
    return ham


def occupied(ham, k1, k2):
    v = np.linalg.eigh(ham(k1, k2))[1]
    return v[..., :v.shape[-1] // 2]


def direct_gap(ham, k1, k2):
    e = np.linalg.eigvalsh(ham(k1, k2))
    n = e.shape[-1] // 2
    return e[..., n] - e[..., n - 1]


def centres(ham, k2, n1):
    """Sorted Wannier centres, one row for each string k2."""
    k1 = np.arange(n1) / n1
    v = occupied(ham, k1[None, :], np.asarray(k2)[:, None])
    tau = np.tile(TAU, v.shape[-2] // 4)
    shift = np.exp(-2j * np.pi * tau / n1)[:, None]
    u, _, wh = np.linalg.svd(dagger(v) @ (shift * np.roll(v, -1, axis=1)))
    links = u @ wh
    loop = links[:, 0]
    for j in range(1, n1):
        loop = loop @ links[:, j]
    x = (-np.angle(np.linalg.eigvals(loop)) / (2 * np.pi)) % 1
    return np.sort(x, axis=1)


def largest_gap(x):
    gaps = np.diff(np.append(x, x[0] + 1))
    i = int(np.argmax(gaps))
    return (x[i] + gaps[i] / 2) % 1, gaps[i]


def crossings(x, y):
    lo, hi = sorted((largest_gap(x)[0], largest_gap(y)[0]))
    return int(np.sum((y > lo) & (y < hi)))


def parity(flow):
    return sum(crossings(x, y) for x, y in zip(flow[:-1], flow[1:])) % 2


def circular(d):
    return np.abs((np.asarray(d) + 0.5) % 1 - 0.5)


def motion_ratio(x, y):
    """Smallest matched motion divided by half the largest gap."""
    move = min(np.max(circular(np.roll(y, s) - x)) for s in range(len(x)))
    return move / (largest_gap(x)[1] / 2)


def uniform_flow(ham, n2, n1):
    return centres(ham, np.linspace(0, 0.5, n2 + 1), n1)


def adaptive_flow(ham, n2, n1, limit=0.5):
    k2 = np.linspace(0, 0.5, n2 + 1)
    flow = centres(ham, k2, n1)
    for _ in range(20):
        r = np.array([motion_ratio(x, y) for x, y in zip(flow[:-1], flow[1:])])
        bad = r > limit
        if not bad.any():
            return k2, flow
        mid = ((k2[1:] + k2[:-1]) / 2)[bad]
        flow = np.concatenate([flow, centres(ham, mid, n1)])
        k2 = np.concatenate([k2, mid])
        order = np.argsort(k2)
        k2, flow = k2[order], flow[order]
    raise RuntimeError("string refinement did not converge")


def pfaffian(b):
    if len(b) == 2:
        return b[0, 1]
    return b[0, 1] * b[2, 3] - b[0, 2] * b[1, 3] + b[0, 3] * b[1, 2]


def flux_z2(ham, n):
    """Half-zone flux and boundary phases; no Wannier centres are used."""
    k1, k2 = np.arange(n) / n, np.arange(n // 2 + 1) / n
    v = occupied(ham, k1[None, :], k2[:, None])
    link1 = np.linalg.det(dagger(v) @ np.roll(v, -1, axis=1))
    link2 = np.linalg.det(dagger(v[:-1]) @ v[1:])
    flux = np.angle(link1[:-1] * np.roll(link2, -1, axis=1)
                    * np.conj(link1[1:]) * np.conj(link2)).sum()
    theta = np.kron(np.eye(v.shape[-2] // 2), 1j * SY)

    def boundary(row):
        pf = [pfaffian(dagger(v[row, j]) @ theta @ np.conj(v[row, j]))
              for j in (0, n // 2)]
        unit = link1[row, :n // 2] / np.abs(link1[row, :n // 2])
        return 2 * np.angle(np.conj(pf[0]) * pf[1] * np.prod(unit))

    d = (boundary(0) - boundary(-1) - flux) / (2 * np.pi)
    assert abs(d - round(d)) < 1e-6
    return int(round(d)) % 2


M_SO = 3 * np.sqrt(3) * LSO
LV_C = M_SO - 9 * LR**2 / (4 * M_SO)


def gap_formula(lv):
    return abs(2 * M_SO - lv - np.hypot(lv, 3 * LR))


def speed_factor(lv):
    return np.sqrt((1 + lv / np.hypot(lv, 3 * LR)) / 2)


print(f"lattice constant: {A_LAT:.3f} angstrom = {A_LAT / BOHR:.4f} bohr")
print(f"hopping {T:.3f}, spin-orbit {LSO:.3f}, Rashba {LR:.3f} eV")

# Time reversal is present; split bands exclude inversion symmetry.
theta4 = np.kron(np.eye(2), 1j * SY)
h_plus, h_minus = layer(0.13, 0.29, 0.1), layer(-0.13, -0.29, 0.1)
assert np.allclose(theta4 @ h_plus.conj() @ theta4.conj().T, h_minus)
bands = np.linalg.eigvalsh(h_plus)
assert bands[1] - bands[0] > 1e-3
print(f"valence splitting at k=(0.13,0.29): {bands[1] - bands[0]:.4f} eV")

# The two phases, by centre flow and by flux.
for lv, expected in ((0.1, 1), (0.5, 0)):
    ham = single(lv)
    flow = uniform_flow(ham, 20, 60)
    assert circular(flow[0, 1] - flow[0, 0]) < 1e-6
    assert circular(flow[-1, 1] - flow[-1, 0]) < 1e-6
    za, zb = parity(flow), flux_z2(ham, 40)
    assert za == zb == expected
    gap_k = float(direct_gap(ham, 2 / 3, 1 / 3))
    assert abs(gap_k - gap_formula(lv)) < 1e-10
    print(f"potential {lv:.1f} eV: gap at K {gap_k:.4f} eV, "
          f"Z2 flow {za}, flux {zb}")

# Four occupied bands: weak coupling cannot close the decoupled gap.
COUPLING = 0.05
grid = np.arange(60) / 60
for pair, expected in (((0.1, 0.05), 0), ((0.1, 0.5), 1)):
    bare = direct_gap(double(*pair, 0.0), grid[None, :], grid[:, None]).min()
    assert bare > 2 * COUPLING
    ham = double(*pair, COUPLING)
    za, zb = parity(uniform_flow(ham, 40, 60)), flux_z2(ham, 60)
    assert za == zb == expected
    print(f"double layer {pair[0]:.2f}/{pair[1]:.2f} eV, coupling "
          f"{COUPLING:.2f} eV: Z2 flow {za}, flux {zb}")

# Flow table for counting by hand.
table = uniform_flow(single(0.1), 10, 60)
assert parity(table) == 1
print("flow at 0.1 eV: k2, two centres, gap middle (angstrom), count")
for j, x in enumerate(table):
    count = crossings(table[j - 1], x) if j else 0
    print(f"  {j / 20:.2f} {x[0] * A_LAT:.3f} {x[1] * A_LAT:.3f} "
          f"{largest_gap(x)[0] * A_LAT:.3f} {count}")

# Gap closing and Dirac speed at K.
assert direct_gap(single(LV_C), 2 / 3, 1 / 3) < 1e-10
dk = 1e-4
slope = direct_gap(single(LV_C), 2 / 3 + dk, 1 / 3) / (2 * 2 * np.pi * dk * T)
assert abs(slope / speed_factor(LV_C) - 1) < 0.01
speed = np.sqrt(3) / 2 * A_LAT * T * speed_factor(LV_C)
print(f"critical potential: {LV_C:.5f} eV = {LV_C / HARTREE:.6f} hartree")
print(f"Dirac speed at closing: {speed:.4f} eV angstrom")

# Close to the transition: physical law, coarse failure, adaptive repair.
OFFSET, N_COARSE = 0.004, 25
coarse_answers, directions = [], []
for side, expected in ((-1, 1), (1, 0)):
    lv = LV_C + side * OFFSET
    ham, eg, factor = single(lv), gap_formula(lv), speed_factor(lv)
    local = np.linspace(-0.02, 0.02, 41)
    lowest = min(direct_gap(ham, grid[None, :], grid[:, None]).min(),
                 direct_gap(ham, 2 / 3 + local[None, :],
                            1 / 3 + local[:, None]).min())
    assert abs(lowest - eg) < 1e-8
    width = eg / (2 * np.sqrt(3) * np.pi * T * factor)
    q = np.array([-2, -1, 0, 1, 2])
    total = centres(ham, 1 / 3 + q * width, 4000).sum(axis=1)
    shift = (total - total[2] + 0.5) % 1 - 0.5
    direction = np.sign(shift[3])
    law = np.arctan(q) / (2 * np.pi)
    assert np.max(np.abs(direction * shift - law)) < 0.012
    directions.append(direction)
    step = 0.001
    va = occupied(ham, 2 / 3 - step / 2, 1 / 3)
    vb = occupied(ham, 2 / 3 + step / 2, 1 / 3)
    sv = np.linalg.svd(dagger(va) @ vb, compute_uv=False)[-1]
    sv_law = eg / np.hypot(eg, 2 * np.pi * T * factor * step)
    assert abs(sv - sv_law) < 0.01
    coarse = uniform_flow(ham, N_COARSE, 300)
    worst = max(motion_ratio(x, y) for x, y in zip(coarse[:-1], coarse[1:]))
    coarse_answers.append(parity(coarse))
    k2, fine = adaptive_flow(ham, N_COARSE, 1200)
    zb = flux_z2(ham, 160)
    assert parity(fine) == zb == expected
    print(f"potential {lv:.5f} eV: gap {eg:.5f} eV = "
          f"{eg / HARTREE:.7f} hartree")
    print(f"  centre-sum shift at q=+1,+2 widths: {shift[3] * A_LAT:.4f}, "
          f"{shift[4] * A_LAT:.4f} angstrom")
    print(f"  arctangent law, magnitudes: {law[3] * A_LAT:.4f}, "
          f"{law[4] * A_LAT:.4f} angstrom")
    print(f"  singular value at dk1={step:.3f}: {sv:.4f}, law {sv_law:.4f}")
    print(f"  coarse: {N_COARSE + 1} strings, Z2 {coarse_answers[-1]}, "
          f"largest motion ratio {worst:.3f}")
    print(f"  adaptive: {len(k2)} strings, Z2 {parity(fine)}, flux {zb}, "
          f"least dk2 {np.diff(k2).min():.6f}")
assert directions[0] == -directions[1]
assert coarse_answers[0] == coarse_answers[1]

# Width of the false window for two string spacings.
edges, scales = [], []
for n2 in (25, 49):
    false_answer = parity(uniform_flow(single(LV_C), n2, 300))
    side = -1 if false_answer == 0 else 1
    good, bad = LV_C + side * 0.08, LV_C
    assert parity(uniform_flow(single(good), n2, 300)) != false_answer
    for _ in range(9):
        middle = (good + bad) / 2
        if parity(uniform_flow(single(middle), n2, 300)) == false_answer:
            bad = middle
        else:
            good = middle
    edge = (good + bad) / 2
    scale = np.sqrt(3) * np.pi * T * speed_factor(edge) / (2 * n2)
    edges.append(gap_formula(edge))
    scales.append(scale)
    assert 0 < edges[-1] < scale
    print(f"{n2} steps: failure only below critical potential, at gaps under {edges[-1]:.4f} eV, "
          f"safe bound {scale:.4f} eV")
power = np.log(edges[0] / edges[1]) / np.log(scales[0] / scales[1])
assert 0.5 < power < 1.5
print(f"power of failure gap against spacing: {power:.2f}")

# One moving centre, one at rest: every miscount must give a warning.
wrong_ratios = []
for d in (np.arange(37) + 0.37) / 37:
    for size in 0.5 * (np.arange(10) + 0.6) / 10:
        for delta in (size, -size):
            path = [np.sort(np.array([0.1 + s * delta, 0.1 + d]) % 1)
                    for s in np.linspace(0, 1, 25)]
            if crossings(path[0], path[-1]) % 2 != parity(path):
                wrong_ratios.append(motion_ratio(path[0], path[-1]))
assert len(wrong_ratios) > 0 and min(wrong_ratios) >= 2 / 3 - 1e-9
print(f"single-mover miscounts: {len(wrong_ratios)}, "
      f"least motion ratio {min(wrong_ratios):.3f}")
print("no test failed")
```

Running it gives:

```
lattice constant: 4.000 angstrom = 7.5589 bohr
hopping 1.000, spin-orbit 0.060, Rashba 0.050 eV
valence splitting at k=(0.13,0.29): 0.1357 eV
potential 0.1 eV: gap at K 0.3433 eV, Z2 flow 1, flux 1
potential 0.5 eV: gap at K 0.3985 eV, Z2 flow 0, flux 0
double layer 0.10/0.05 eV, coupling 0.05 eV: Z2 flow 0, flux 0
double layer 0.10/0.50 eV, coupling 0.05 eV: Z2 flow 1, flux 1
flow at 0.1 eV: k2, two centres, gap middle (angstrom), count
  0.00 3.280 3.280 1.280 0
  0.05 3.243 3.316 1.279 0
  0.10 3.201 3.352 1.276 0
  0.15 3.146 3.394 1.270 0
  0.20 3.067 3.451 1.259 0
  0.25 2.936 3.552 1.244 0
  0.30 2.688 3.814 1.251 0
  0.35 0.596 2.269 3.432 1
  0.40 1.083 1.887 3.485 0
  0.45 1.298 1.639 3.469 0
  0.50 1.461 1.461 3.461 0
critical potential: 0.29373 eV = 0.010794 hartree
Dirac speed at closing: 3.3680 eV angstrom
potential 0.28973 eV: gap 0.00756 eV = 0.0002777 hartree
  centre-sum shift at q=+1,+2 widths: 0.4971, 0.6990 angstrom
  arctangent law, magnitudes: 0.5000, 0.7048 angstrom
  singular value at dk1=0.001: 0.7779, law 0.7779
  coarse: 26 strings, Z2 0, largest motion ratio 0.779
  adaptive: 31 strings, Z2 1, flux 1, least dk2 0.000625
potential 0.29773 eV: gap 0.00757 eV = 0.0002781 hartree
  centre-sum shift at q=+1,+2 widths: -0.5034, -0.7116 angstrom
  arctangent law, magnitudes: 0.5000, 0.7048 angstrom
  singular value at dk1=0.001: 0.7779, law 0.7779
  coarse: 26 strings, Z2 0, largest motion ratio 0.676
  adaptive: 29 strings, Z2 0, flux 0, least dk2 0.002500
25 steps: failure only below critical potential, at gaps under 0.0411 eV, safe bound 0.1054 eV
49 steps: failure only below critical potential, at gaps under 0.0217 eV, safe bound 0.0539 eV
power of failure gap against spacing: 0.95
single-mover miscounts: 97, least motion ratio 0.704
no test failed
```
